# Stabilised fraction of a chemically activated adduct from one linear solve: a numerical check

```python
"""
Result under test: the stabilised yield S of a chemically activated adduct
follows from one steady-state solve  J n = f,  J = omega (1 - P) + diag(k),
on the energy bins above an absorbing boundary, and S + sum of channel yields = 1.
 f     : normalised energy distribution of newly formed adducts
 n     : steady population for a source of one adduct per second
 P     : P[i, j] = probability per collision of going from bin j to bin i
 omega : collision frequency (1/s);  k : dissociation rates (1/s)
 alpha : decay energy of the exponential-down collision model (eV)
 F     : normalised thermal population of the adduct bins
Energies are in eV above the adduct's vibrational ground state.
All molecular parameters are rough model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

KB = const.k / const.e              # eV/K
H = const.h / const.e               # eV s
FINE = 0.001                        # counting step, eV
NFINE = 5000                        # counting range: 5 eV
DEGENERACY = 6                      # equivalent reaction paths, each channel
COLLISION_CONSTANT = 4.0e-10        # cm3/s
# vibrational quanta in meV
ADDUCT = [267]*6 + [115]*6 + [78]*2 + [53] + [47]*2 + [16]
TS_BACK = [267]*6 + [115]*6 + [35]*2 + [20]*2 + [10]
TS_H2 = [267]*4 + [200] + [115]*5 + [80] + [78]*2 + [53] + [47]*2 + [16]
E_BACK, E_H2 = 2.20, 2.30           # thresholds, eV
T0, P0, ALPHA0, E_ABS = 800.0, 100.0, 0.05, 1.20
E_FLOOR = 1.0                       # collision normalisation is done above this


def count_states(quanta):
    """Harmonic states at each multiple of the counting step."""
    states = [0.0] * NFINE
    states[0] = 1.0
    for q in quanta:
        for m in range(q, NFINE):
            states[m] += states[m - q]
    return np.array(states)


STATES = count_states(ADDUCT)
SUM_BACK = np.cumsum(count_states(TS_BACK))
SUM_H2 = np.cumsum(count_states(TS_H2))


def reactive_flux(sum_states, threshold):
    """Integral of g W(E - threshold)/h over each counting cell."""
    shift = int(round(threshold / FINE))
    w = np.zeros(NFINE)
    w[shift:] = sum_states[:NFINE - shift]
    previous = np.concatenate(([0.0], w[:-1]))
    return DEGENERACY * 0.5 * (w + previous) * FINE / H


def frequency(T, torr):
    density = torr * const.torr / (const.k * T) * 1e-6     # 1/cm3
    return COLLISION_CONSTANT * density


def build(T=T0, alpha=ALPHA0, e_back=E_BACK, width=10):
    """Bins, rates, thermal population, source and collision matrix."""
    def group(x):
        return x.reshape(-1, width).sum(axis=1)
    number = group(STATES)
    keep = number > 0
    E = ((np.arange(number.size) * width + (width - 1) / 2) * FINE)[keep]
    number = number[keep]
    k_back = group(reactive_flux(SUM_BACK, e_back))[keep] / number
    k_h2 = group(reactive_flux(SUM_H2, E_H2))[keep] / number
    F = number * np.exp(-E / (KB * T))
    F /= F.sum()
    f = k_back * F
    f /= f.sum()
    decay = np.exp(-np.abs(E[:, None] - E[None, :]) / alpha)
    size = E.size
    floor = np.searchsorted(E, E_FLOOR)
    C = np.zeros(size)
    for j in range(size - 1, floor - 1, -1):
        upward = np.sum(C[j+1:] * decay[j+1:, j] * F[j+1:]) / F[j]
        C[j] = (1.0 - upward) / decay[:j+1, j].sum()
    C[:floor] = C[floor]
    assert C.min() > 0
    index = np.arange(size)
    higher = np.maximum(index[:, None], index[None, :])
    ratio = np.where(index[:, None] > index[None, :],
                     F[:, None] / F[None, :], 1.0)
    P = decay * C[higher] * ratio
    return dict(E=E, F=F, f=f, k=np.array([k_back, k_h2]), P=P, decay=decay)


def solve_yields(model, omega, e_abs=E_ABS, P=None, k=None):
    """Return yields: stabilised, back to reactants, H2 loss."""
    P = model["P"] if P is None else P
    k = model["k"] if k is None else k
    a = np.searchsorted(model["E"], e_abs)
    J = omega * (np.eye(P.shape[0] - a) - P[a:, a:]) + np.diag(k[:, a:].sum(0))
    n = np.linalg.solve(J, model["f"][a:])
    assert n.min() > -1e-12 * n.max()
    stabilised = omega * P[:a, a:].sum(axis=0) @ n
    return np.array([stabilised, k[0, a:] @ n, k[1, a:] @ n])


def full_well(model, omega):
    """Slowest two decay rates and surviving plateau, no absorbing boundary."""
    root = np.sqrt(model["F"])
    gain = omega * model["P"].copy()
    np.fill_diagonal(gain, 0.0)
    M = np.diag(gain.sum(axis=0) + model["k"].sum(axis=0)) - gain
    M = M * root[None, :] / root[:, None]
    assert np.allclose(M, M.T, rtol=1e-8, atol=1e-8 * omega)
    rates, modes = eigh(0.5 * (M + M.T))
    slow = modes[:, 0]
    return rates[0], rates[1], (root @ slow) * (slow @ (model["f"] / root))


def random_walks(model, omega, walkers=100000):
    """Follow single adducts until they dissociate or are absorbed."""
    rng = np.random.default_rng(7)
    P, k, size = model["P"], model["k"], model["E"].size
    a = np.searchsorted(model["E"], E_ABS)
    table = np.cumsum(P[:, a:], axis=0).T + np.arange(size - a)[:, None]
    table = table.ravel()
    state = rng.choice(size, size=walkers, p=model["f"])
    counts = np.zeros(3)
    total = k.sum(axis=0)
    while state.size:
        draw = rng.random(state.size) * (omega + total[state])
        back = draw < k[0, state]
        gone = draw < total[state]
        counts[1] += back.sum()
        counts[2] += (gone & ~back).sum()
        column = state[~gone] - a
        place = np.searchsorted(table, column + rng.random(column.size))
        new = np.clip(place - column * size, 0, size - 1)
        counts[0] += (new < a).sum()
        state = new[new >= a]
    return counts / walkers


def strong_yield(model, omega):
    return np.sum(model["f"] * omega / (omega + model["k"].sum(axis=0)))


def bose_energy(quanta, T):
    q = np.array(quanta) * 1e-3
    return np.sum(q / np.expm1(q / (KB * T)))


def partition(quanta, T):
    return np.prod(1 / (-np.expm1(-np.array(quanta) * 1e-3 / (KB * T))))


main = build()
E, F, f, k = main["E"], main["F"], main["f"], main["k"]
kT = KB * T0
omega = frequency(T0, P0)
a = np.searchsorted(E, E_ABS)

# rates and source against analytic thermal averages
k_inf = k @ F
for value, ts, threshold in ((k_inf[0], TS_BACK, E_BACK),
                             (k_inf[1], TS_H2, E_H2)):
    analytic = (DEGENERACY * kT / H * partition(ts, T0)
                / partition(ADDUCT, T0) * np.exp(-threshold / kT))
    assert abs(value / analytic - 1) < 0.01
excess = f @ E - E_BACK
excess_analytic = bose_energy(TS_BACK, T0) + kT
assert abs(excess - excess_analytic) < 0.005
assert f[E > 4.5].sum() < 1e-3 and f[:a].sum() == 0

# main solve, yield balance, and random walks
yields = solve_yields(main, omega)
S = yields[0]
assert np.allclose(main["P"][:, a:].sum(axis=0), 1, atol=1e-10)
assert abs(yields.sum() - 1) < 1e-9
walked = random_walks(main, omega)
sigma = np.sqrt(yields * (1 - yields) / 100000)
assert np.all(np.abs(walked - yields) < 4.5 * sigma)

# full well: surviving plateau, time scales and high-pressure limit
slow_rate, relax_rate, plateau = full_well(main, omega)
assert abs(S / plateau - 1) < 2e-3
assert relax_rate > 1e3 * slow_rate > 0
assert slow_rate < k_inf.sum()
fast_limit = full_well(main, 1e12)[0]
assert abs(fast_limit / k_inf.sum() - 1) < 0.03

# boundary error: monotone, and scaling as 1/F at the boundary
depths = [0.1, 0.3, 0.6, 0.8, 1.0]
boundary = [solve_yields(main, omega, E_BACK - d) for d in depths]
boundary_S = np.array([y[0] for y in boundary])
assert np.all(np.diff(boundary_S) < 0)
assert all(abs(y.sum() - 1) < 1e-9 for y in boundary)
log_error = np.log((boundary_S[1] - plateau) / (boundary_S[2] - plateau))
i1, i2 = np.searchsorted(E, [E_BACK - 0.3, E_BACK - 0.6])
log_thermal = np.log(F[i2] / F[i1])
assert abs(log_error / log_thermal - 1) < 0.2

# strong collisions: solver against closed formula
P_strong = np.repeat(F[:, None], F.size, axis=1)
S_strong = strong_yield(main, omega)
assert abs(solve_yields(main, omega, P=P_strong)[0] / S_strong - 1) < 1e-3
assert S < S_strong

# wrong model: no upward transitions, yet the yields still sum to one
P_down = np.triu(main["decay"])
P_down /= P_down.sum(axis=0)
down = solve_yields(main, omega, P=P_down)
assert abs(down.sum() - 1) < 1e-9 and down[0] > 1.05 * S

# bin width
S_half = solve_yields(build(width=5), omega)[0]
assert abs(S_half / S - 1) < 0.01

j = np.searchsorted(E, f @ E)
mean_transfer = main["P"][:, j] @ (E - E[j])
print(f"T = {T0:.0f} K, p = {P0:.0f} Torr, kT = {kT:.4f} eV")
print(f"thresholds: back {E_BACK:.2f} eV, H2 loss {E_H2:.2f} eV")
print(f"alpha = {ALPHA0:.3f} eV, boundary = {E_ABS:.2f} eV, bin = 0.010 eV")
print(f"collision constant = {COLLISION_CONSTANT:.1e} cm3/s")
print(f"collision frequency = {omega:.3e} 1/s")
print(f"thermal mean energy of adduct = {F @ E:.3f} eV")
print(f"mean energy of new adduct = {f @ E:.3f} eV")
print(f"mean excess: grid {excess:.4f}, analytic {excess_analytic:.4f} eV")
print(f"rates at {E[j]:.3f} eV: back {k[0, j]:.3e}, H2 {k[1, j]:.3e} 1/s")
print(f"mean energy change per collision there = {mean_transfer:.4f} eV")
print(f"k_inf: back {k_inf[0]:.3e}, H2 {k_inf[1]:.3e} 1/s")
print(f"yields: stabilised {S:.5f}, back {yields[1]:.5f}, H2 {yields[2]:.5f}")
print(f"|sum of yields - 1| = {abs(yields.sum() - 1):.1e}")
print(f"random walks (100000): {walked[0]:.5f}, {walked[1]:.5f}, {walked[2]:.5f}")
print(f"full-well plateau = {plateau:.5f}")
print(f"half bin width: stabilised = {S_half:.5f}")
print(f"no upward transitions: S = {down[0]:.5f}, sum = {down.sum():.6f}")
print("boundary depth below threshold (eV), S, sum:")
for d, y in zip(depths, boundary):
    print(f"  {d:.1f}  {y[0]:.5f}  {y.sum():.6f}")
print(f"log error ratio 0.3/0.6 eV: {log_error:.3f}, from F: {log_thermal:.3f}")
print(f"slowest rate {slow_rate:.3e}, next rate {relax_rate:.3e} 1/s")
print(f"slowest rate at omega = 1e12 1/s: {fast_limit:.3e} 1/s")
print("p (Torr), S, back, H2, S strong, efficiency b:")
for torr in (1.0, 10.0, 100.0, 760.0):
    w = frequency(T0, torr)
    y = solve_yields(main, w)
    b = brentq(lambda x: strong_yield(main, x * w) - y[0], 1e-8, 1.0)
    print(f"  {torr:.0f}  {y[0]:.5f}  {y[1]:.5f}  {y[2]:.5f}"
          f"  {strong_yield(main, w):.5f}  {b:.4f}")

print("response to changed inputs, S at 100 Torr:")
for alpha in (0.025, 0.10):
    print(f"  alpha = {alpha:.3f} eV: {solve_yields(build(alpha=alpha), omega)[0]:.5f}")
lowering = round(kT * (1 - 1 / 3), 3)     # inertia ratio 3, thermal adduct with kT; a new adduct has 3 kT, releases 2 kT
S_rot = solve_yields(build(e_back=E_BACK - lowering), omega)[0]
print(f"  entrance threshold lower by {lowering:.3f} eV: {S_rot:.5f}")
S_anh = solve_yields(main, omega, k=k / 1.3)[0]
print(f"  state density times 1.3: {S_anh:.5f}")
wigner = 1 + (0.12 / kT)**2 / 24          # imaginary barrier quantum 0.12 eV
tunnel = solve_yields(main, omega, k=k * np.array([[1.0], [wigner]]))
print(f"  tunnelling factor {wigner:.3f}: S {tunnel[0]:.5f}, H2 {tunnel[2]:.5f}")
for T in (700.0, 900.0):
    S_T = solve_yields(build(T=T), frequency(T, P0))[0]
    print(f"  gas at {T:.0f} K: {S_T:.5f}")
transit = 0.010
print(f"  re-dissociated in 10 ms at the base temperature and pressure: {-np.expm1(-slow_rate * transit):.4f}")
print("PASS")
```

Printed output:

```
T = 800 K, p = 100 Torr, kT = 0.0689 eV
thresholds: back 2.20 eV, H2 loss 2.30 eV
alpha = 0.050 eV, boundary = 1.20 eV, bin = 0.010 eV
collision constant = 4.0e-10 cm3/s
collision frequency = 4.828e+08 1/s
thermal mean energy of adduct = 0.472 eV
mean energy of new adduct = 2.752 eV
mean excess: grid 0.5520, analytic 0.5521 eV
rates at 2.755 eV: back 3.233e+08, H2 1.028e+07 1/s
mean energy change per collision there = -0.0168 eV
k_inf: back 1.269e+01, H2 3.887e-01 1/s
yields: stabilised 0.22769, back 0.74660, H2 0.02571
|sum of yields - 1| = 8.9e-16
random walks (100000): 0.22771, 0.74692, 0.02537
full-well plateau = 0.22769
half bin width: stabilised = 0.22802
no upward transitions: S = 0.38603, sum = 1.000000
boundary depth below threshold (eV), S, sum:
  0.1  0.22946  1.000000
  0.3  0.22800  1.000000
  0.6  0.22772  1.000000
  0.8  0.22770  1.000000
  1.0  0.22769  1.000000
log error ratio 0.3/0.6 eV: 2.445, from F: 2.541
slowest rate 2.940e+00, next rate 1.301e+07 1/s
slowest rate at omega = 1e12 1/s: 1.274e+01 1/s
p (Torr), S, back, H2, S strong, efficiency b:
  1  0.01646  0.95408  0.02947  0.09383  0.0688
  10  0.07136  0.89989  0.02875  0.28811  0.0625
  100  0.22769  0.74660  0.02571  0.59957  0.0575
  760  0.47281  0.50786  0.01933  0.84157  0.0539
response to changed inputs, S at 100 Torr:
  alpha = 0.025 eV: 0.13149
  alpha = 0.100 eV: 0.33746
  entrance threshold lower by 0.046 eV: 0.20781
  state density times 1.3: 0.25428
  tunnelling factor 1.126: S 0.22743, H2 0.02883
  gas at 700 K: 0.39201
  gas at 900 K: 0.12226
  re-dissociated in 10 ms at the base temperature and pressure: 0.0290
PASS
```
